# Why exchange halves the electron-electron cross section at equal energy sharing: a numerical check

```python
"""Equal energy sharing in electron-electron scattering.

Result under test: for unpolarized, non-relativistic free electrons,
  dsigma/dW = (pi C^2/E) [1/W^2 + 1/(E-W)^2 - cos(phase)/(W(E-W))],
  phase = eta ln((E-W)/W),
and at W = E/2 this is half of the incoherent sum (first two terms).
E: incident kinetic energy, target at rest; W: energy of one outgoing electron;
C = e^2/(4 pi eps0); eta = C/(hbar v); v: incident speed.
f, g: direct and exchange amplitudes; theta: centre-of-mass angle.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import eval_legendre, loggamma

EV = sc.e
C_SI = sc.e**2 / (4 * np.pi * sc.epsilon_0)
C_EVNM = C_SI / EV * 1e9
REST_EV = sc.m_e * sc.c**2 / EV
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]],
                 dtype=complex)


def coulomb_eta(energy_ev):
    speed = np.sqrt(2 * energy_ev * EV / sc.m_e)
    return C_SI / (sc.hbar * speed)


def mott_terms(energy, transfer):
    """Direct, exchange and interference terms in nm^2/eV (energies in eV)."""
    pref = np.pi * C_EVNM**2 / energy
    rest = energy - transfer
    phase = coulomb_eta(energy) * np.log(rest / transfer)
    return (pref / transfer**2, pref / rest**2,
            -pref * np.cos(phase) / (transfer * rest))


# --- Kinematics from explicit velocity vectors (incident speed = 1) ---
for theta in (0.4, 1.1, np.pi / 2, 2.5):
    centre = np.array([0.0, 0.5])
    relative_half = 0.5 * np.array([np.sin(theta), np.cos(theta)])
    scattered, recoil = centre + relative_half, centre - relative_half
    assert abs(recoil @ recoil - np.sin(theta / 2)**2) < 1e-14
    assert abs(scattered @ recoil) < 1e-14
    if theta == np.pi / 2:
        lab_angle = np.degrees(np.arctan2(scattered[0], scattered[1]))
        assert abs(lab_angle - 45) < 1e-10


# --- Spin average from antisymmetrized states in the momentum-spin space ---
def antisymmetric_amplitude(theta, kappa=0.0):
    """4x4 matrix: rows are final spins, columns initial spins."""
    direction = np.array([np.sin(theta), 0, np.cos(theta)])
    axis = np.array([0.0, 0, 1])
    momenta = [axis, -axis, direction, -direction]
    vmom = np.zeros((4, 4, 4, 4))
    for a, b in ((2, 3), (3, 2)):
        for c, d in ((0, 1), (1, 0)):
            q2 = np.sum((momenta[a] - momenta[c])**2)
            vmom[a, b, c, d] = 1 / (q2 + kappa**2)
    one = np.eye(2)
    vfull = np.einsum('abcd,st,uv->asbuctdv', vmom, one, one).reshape(64, 64)
    basis = np.eye(8)

    def pair(i, j):
        return (np.kron(basis[i], basis[j])
                - np.kron(basis[j], basis[i])) / np.sqrt(2)

    initial = [pair(s, 2 + t) for s in (0, 1) for t in (0, 1)]
    final = [pair(4 + s, 6 + t) for s in (0, 1) for t in (0, 1)]
    return np.array([[x @ vfull @ y for y in initial] for x in final])


def born_pair(theta, kappa=0.0):
    return (1 / (4 * np.sin(theta / 2)**2 + kappa**2),
            1 / (4 * np.cos(theta / 2)**2 + kappa**2))


for theta in (0.7, 1.2, np.pi / 2):
    for kappa in (0.0, 0.8):
        matrix = antisymmetric_amplitude(theta, kappa)
        average = np.sum(abs(matrix)**2) / 4
        f, g = born_pair(theta, kappa)
        assert abs(average / (f*f + g*g - f*g) - 1) < 1e-12
        if theta == np.pi / 2:
            assert abs(average / (f*f + g*g) - 0.5) < 1e-12


def polarized_ratio(pol1, pol2):
    rho1 = (np.eye(2) + np.einsum('i,ijk->jk', pol1, PAULI)) / 2
    rho2 = (np.eye(2) + np.einsum('i,ijk->jk', pol2, PAULI)) / 2
    matrix = antisymmetric_amplitude(np.pi / 2)
    rate = np.trace(matrix @ np.kron(rho1, rho2) @ matrix.conj().T).real
    f, g = born_pair(np.pi / 2)
    return rate / (f*f + g*g)


up = np.array([0.0, 0, 1])
tilted1, tilted2 = np.array([0.3, 0.2, 0.6]), np.array([-0.5, 0.4, 0.3])
for p1, p2 in ((up, up), (up, -up), (tilted1, tilted2)):
    assert abs(polarized_ratio(p1, p2) - (1 - p1 @ p2) / 2) < 1e-12


# --- Exact Coulomb scattering from its partial-wave series ---
def coulomb_series(cosine, eta, wave_number, lmax=400):
    """Multiply the series by (1-cos)^3 to make it converge, then divide."""
    ell = np.arange(lmax)
    coef = (2*ell + 1) * np.exp(2j * loggamma(ell + 1 + 1j*eta).imag)
    coef = coef / (2j * wave_number)
    for _ in range(3):
        n = np.arange(len(coef) - 1)
        lower = np.concatenate(([0], coef[:-2]))
        coef = coef[:-1] - n/(2*n - 1)*lower - (n + 1)/(2*n + 3)*coef[1:]
    total = np.sum(coef * eval_legendre(np.arange(len(coef)), cosine))
    return total / (1 - cosine)**3


for energy in (10.0, 5000.0):
    speed = np.sqrt(2 * energy * EV / sc.m_e)
    k_rel = sc.m_e * speed / (2 * sc.hbar) * 1e-9
    for share in (0.2, 0.35, 0.5):
        cosine = 1 - 2 * share
        f = coulomb_series(cosine, coulomb_eta(energy), k_rel)
        g = coulomb_series(-cosine, coulomb_eta(energy), k_rel)
        series = (abs(f + g)**2 + 3*abs(f - g)**2) / 4 * 4*np.pi/energy
        formula = sum(mott_terms(energy, share * energy))
        assert abs(series / formula - 1) < 1e-6
        if share == 0.5:
            incoherent = abs(f)**2 + abs(g)**2
            assert abs((abs(f+g)**2 + 3*abs(f-g)**2)/4/incoherent - 0.5) < 1e-9


# --- Relativistic scattering with explicit Dirac spinors, units m = c = 1 ---
GAMMA0 = np.diag([1, 1, -1, -1]).astype(complex)
ZERO = np.zeros((2, 2))
GAMMAS = [GAMMA0] + [np.block([[ZERO, s], [-s, ZERO]]) for s in PAULI]
METRIC = np.array([1, -1, -1, -1])


def dirac_equal_sharing(energy_ev):
    """Return true/incoherent ratio and absolute ratio to 4 pi C^2/E^3."""
    kinetic = energy_ev / REST_EV
    p = np.sqrt(kinetic / 2)
    total_e = np.sqrt(1 + p*p)
    vectors = [np.array(x) * p for x in
               ([0, 0, 1.], [0, 0, -1.], [1., 0, 0], [-1., 0, 0])]

    def spinors(vec):
        sigma_p = np.einsum('i,ijk->jk', vec, PAULI)
        return np.vstack([np.sqrt(total_e + 1) * np.eye(2),
                          sigma_p / np.sqrt(total_e + 1)])

    u = [spinors(vec) for vec in vectors]

    def current(out, inc):
        return np.array([u[out].conj().T @ GAMMA0 @ gm @ u[inc]
                         for gm in GAMMAS])

    t = -np.sum((vectors[2] - vectors[0])**2)
    uu = -np.sum((vectors[3] - vectors[0])**2)
    direct = np.einsum('m,mca,mdb->cdab', METRIC, current(2, 0),
                       current(3, 1)) / t
    exchange = np.einsum('m,mda,mcb->cdab', METRIC, current(3, 0),
                         current(2, 1)) / uu
    true_sum = np.sum(abs(direct - exchange)**2)
    incoherent = np.sum(abs(direct)**2) + np.sum(abs(exchange)**2)
    s = 4 * total_e**2
    # alpha^2 is common to both cross sections and cancels
    relativistic = np.pi * true_sum / (4 * s * kinetic)
    return true_sum / incoherent, relativistic / (4*np.pi / kinetic**3)


low_ratio, low_absolute = dirac_equal_sharing(10.0)
# the remaining difference is of order E/(m c^2) = 2e-5
assert abs(low_ratio - 0.5) < 1e-4 and abs(low_absolute - 1) < 1e-4

# --- Worked example: rough typical values for a PMMA-like resist ---
E = 5000.0              # eV
LOW_SHARE = 0.4         # lower edge of the band, W/E
DENSITY = 1.19          # g/cm^3, rough
DOSE = 100.0            # uC/cm^2, rough
VALENCE, CORE = 5*4 + 8*1 + 2*6, 7*2
MOLAR = 5*12.011 + 8*1.008 + 2*15.999
BINDING, TARGET_KE, SCREEN = 15.0, 30.0, 0.1   # eV, eV, nm; all rough

direct, exchange, interference = mott_terms(E, E / 2)
coherent = direct + exchange + interference
assert abs(coherent / (4*np.pi*C_EVNM**2/E**3) - 1) < 1e-12

w = LOW_SHARE
edge_ratio = sum(mott_terms(E, w*E)) / sum(mott_terms(E, w*E)[:2])
# the small Coulomb phase is left out of the two closed forms below
assert abs(edge_ratio - (1 - w*(1-w)/(1 - 2*w*(1-w)))) < 5e-4
scale = np.pi * C_EVNM**2 / E**2
band_incoherent = scale * (1/w - 1/(1-w))
band_true = band_incoherent - scale * np.log((1-w)/w)
band_numeric = E * quad(lambda x: sum(mott_terms(E, x*E)), w, 0.5)[0]
band_sum_numeric = E * quad(lambda x: sum(mott_terms(E, x*E)[:2]), w, 0.5)[0]
assert abs(band_true / band_numeric - 1) < 5e-4
assert abs(band_incoherent / band_sum_numeric - 1) < 1e-9

electron_density = DENSITY / MOLAR * sc.N_A * VALENCE * 1e-21   # nm^-3
rate_um = electron_density * band_true * 1e3
fluence = DOSE * 1e-6 / sc.e / 1e14                              # nm^-2
events_um3 = fluence * 1e6 * rate_um

# --- Sizes of neglected effects ---
rel5, abs5 = dirac_equal_sharing(E)
rel100, abs100 = dirac_equal_sharing(1e5)
binding_change = (1 + BINDING / E)**-2 - 1
q_half = np.sqrt(sc.m_e * E * EV) / sc.hbar * 1e-9
screen_change = (1 + 1/(q_half*SCREEN)**2)**-2 - 1
W = E / 2
target_speed = np.sqrt(2 * TARGET_KE)


def moving_target(c):
    """Direct term at fixed loss W for target direction cosine c (m = 1)."""
    root = np.sqrt((target_speed*c)**2 + 2*W)
    q = root - target_speed*c
    return 1 / (q**3 * root)


motion_factor = 4*W**2 * 0.5 * quad(moving_target, -1, 1, epsabs=0,
                                    epsrel=1e-10)[0]
assert abs(motion_factor - (1 + 4*TARGET_KE/(3*W))) < 1e-8

print(f"Coulomb constant C = {C_EVNM:.5f} eV nm")
print(f"Incident energy E = {E:.0f} eV; equal share W = {W:.0f} eV")
print(f"Laboratory angle of each electron = {lab_angle:.1f} deg")
print(f"Coulomb parameter eta = {coulomb_eta(E):.4f}")
print(f"Direct term at E/2 = {direct:.4e} nm^2/eV")
print(f"Exchange term at E/2 = {exchange:.4e} nm^2/eV")
print(f"Interference term at E/2 = {interference:.4e} nm^2/eV")
print(f"Incoherent sum at E/2 = {direct + exchange:.4e} nm^2/eV")
print(f"True cross section at E/2 = {coherent:.4e} nm^2/eV")
print(f"True/incoherent at E/2 = {coherent/(direct+exchange):.6f}")
print(f"Ratio, parallel spins = {polarized_ratio(up, up):.3f}")
print(f"Ratio, antiparallel spins = {polarized_ratio(up, -up):.3f}")
print(f"Band of W = {w*E:.0f} to {W:.0f} eV")
print(f"True/incoherent at lower band edge = {edge_ratio:.4f}")
print(f"Band cross section, incoherent = {band_incoherent:.4e} nm^2")
print(f"Band cross section, true = {band_true:.4e} nm^2")
print(f"Band ratio true/incoherent = {band_true/band_incoherent:.4f}")
print(f"Resist density (rough) = {DENSITY:.2f} g/cm^3")
print(f"Molar mass of C5H8O2 = {MOLAR:.3f} g/mol")
print(f"Valence electrons per unit = {VALENCE}; core = {CORE}")
print(f"Valence electron density = {electron_density:.1f} nm^-3")
print(f"Band collisions per path length = {rate_um:.4f} per um")
print(f"Mean path between band collisions = {1/rate_um:.1f} um")
print(f"Dose (rough) = {DOSE:.0f} uC/cm^2")
print(f"Beam electrons per area = {fluence:.3f} nm^-2")
print(f"Band events at top surface = {events_um3:.3e} per um^3")
print(f"Relativistic true/incoherent, 5 keV = {rel5:.4f}")
print(f"Relativistic true/incoherent, 100 keV = {rel100:.4f}")
print(f"Relativistic change of true value, 5 keV = {100*(abs5-1):+.2f} %")
print(f"Relativistic change of true value, 100 keV = {100*(abs100-1):+.1f} %")
print(f"Binding energy used (rough) = {BINDING:.0f} eV")
print(f"Binding change at E/2 = {100*binding_change:+.2f} %")
print(f"Target kinetic energy used (rough) = {TARGET_KE:.0f} eV")
print(f"Target-motion change, direct term = {100*(motion_factor-1):+.2f} %")
print(f"Screening length used (rough) = {SCREEN:.1f} nm")
print(f"Wave-number transfer at E/2 = {q_half:.1f} nm^-1")
print(f"Screening change at E/2 = {100*screen_change:+.2f} %")
print(f"Core electrons omitted / valence = {100*CORE/VALENCE:.0f} %")
print("ALL CHECKS PASSED")
```

Printed output:

```
Coulomb constant C = 1.43996 eV nm
Incident energy E = 5000 eV; equal share W = 2500 eV
Laboratory angle of each electron = 45.0 deg
Coulomb parameter eta = 0.0522
Direct term at E/2 = 2.0845e-10 nm^2/eV
Exchange term at E/2 = 2.0845e-10 nm^2/eV
Interference term at E/2 = -2.0845e-10 nm^2/eV
Incoherent sum at E/2 = 4.1690e-10 nm^2/eV
True cross section at E/2 = 2.0845e-10 nm^2/eV
True/incoherent at E/2 = 0.500000
Ratio, parallel spins = 0.000
Ratio, antiparallel spins = 1.000
Band of W = 2000 to 2500 eV
True/incoherent at lower band edge = 0.5386
Band cross section, incoherent = 2.1714e-07 nm^2
Band cross section, true = 1.1149e-07 nm^2
Band ratio true/incoherent = 0.5134
Resist density (rough) = 1.19 g/cm^3
Molar mass of C5H8O2 = 100.117 g/mol
Valence electrons per unit = 40; core = 14
Valence electron density = 286.3 nm^-3
Band collisions per path length = 0.0319 per um
Mean path between band collisions = 31.3 um
Dose (rough) = 100 uC/cm^2
Beam electrons per area = 6.242 nm^-2
Band events at top surface = 1.992e+05 per um^3
Relativistic true/incoherent, 5 keV = 0.5049
Relativistic true/incoherent, 100 keV = 0.6057
Relativistic change of true value, 5 keV = +1.48 %
Relativistic change of true value, 100 keV = +34.6 %
Binding energy used (rough) = 15 eV
Binding change at E/2 = -0.60 %
Target kinetic energy used (rough) = 30 eV
Target-motion change, direct term = +1.60 %
Screening length used (rough) = 0.1 nm
Wave-number transfer at E/2 = 256.2 nm^-1
Screening change at E/2 = -0.30 %
Core electrons omitted / valence = 35 %
ALL CHECKS PASSED
```
